Broken bonds and the orientation dependence of silicon's linear oxidation rate

**Question**

I am trying to understand why the early, linear stage of silicon oxidation depends on wafer orientation. My picture is that oxidation attacks broken bonds, so a surface with more of them per area should oxidize faster. But when I cut the ideal crystal, (100) exposes more broken bonds than (111), and the tabulated linear rate constant is larger for (111). Did I count wrongly, or is the picture wrong? If I counted the right thing, could a different cut of (111), or a difference in activation energy, repair the argument?

**Answer**

Your count is right for the usual cut of (111). What fails is the assumption that every broken bond contributes the same reaction rate. To see how badly it fails, and what a different cut can and cannot repair, we need the count, the growth law that defines the measured constant, and a comparison of the two.

**Counting the bonds**

Take an unreconstructed, flat surface of a crystal with cubic lattice constant a. The diamond structure has 8 atoms per volume a³. From an atom of one sublattice, the four bonds are the vectors (a/4)sᵢ, with

s₁ = (1, 1, 1), s₂ = (1, −1, −1), s₃ = (−1, 1, −1), s₄ = (−1, −1, 1).

On the other sublattice all four are reversed. If n is the unit normal of the surface, a bond rises by (a/4)sᵢ·n.

For (100), two bonds rise by a/4 and two fall by a/4. Atomic planes are therefore a/4 apart, and each contains (8/a³)(a/4) = 2/a² atoms. A cut between planes breaks two bonds per surface atom:

σ(100) = 2 × 2/a² = 4/a².

For (110), n = (1, 1, 0)/√2. One bond rises by √2a/4, one falls by the same amount, and two lie in the plane. The planes are √2a/4 apart and contain (8/a³)(√2a/4) = 2√2/a² atoms. One bond per surface atom is broken:

σ(110) = 2√2/a² ≈ 2.83/a².

For (111), n = (1, 1, 1)/√3. One bond is parallel to the normal and spans a height √3a/4. The other three are tilted the opposite way and span only a/(4√3). The gaps between planes alternate between these two heights, so two planes together occupy

√3a/4 + a/(4√3) = (3a + a)/(4√3) = a/√3.

They hold (8/a³)(a/√3) = 8/(√3a²) atoms, or 4/(√3a²) per plane. A cut through the wide gap breaks one bond per atom; a cut through the narrow gap breaks three:

σ(111, one-bond) = 4/(√3a²) ≈ 2.31/a²,

σ(111, three-bond) = 12/(√3a²) ≈ 6.93/a².

The one-bond cut is the usual meaning of an ideal (111) surface, since it breaks fewer bonds. With a = 0.5431 nm, the densities are 13.56 nm⁻² for (100), 9.59 nm⁻² for (110) and 7.83 nm⁻² for one-bond (111). Counting bonds one by one in an explicitly constructed crystal gives the same values.

**What the count would predict**

Let R be the number of silicon atoms oxidized per broken bond and per unit time, at fixed temperature and oxidant supply. The number oxidized per area and time is Rσ. If the oxide contains N_ox SiO₂ units per volume, its thickness x grows at

dx/dt = Rσ/N_ox.

No other orientation factor is hidden here. The silicon surface recedes at Rσ/(8/a³), and the atomic density 8/a³ is the same whichever way the crystal is cut. If R were also the same, the rates would stand in the ratio of the bond densities:

rate(111)/rate(100) = (4/√3)/4 = 1/√3 ≈ 0.58.

This is a definite prediction: (111) should oxidize at a little over half the rate of (100).

**What the linear rate constant measures**

Oxidant must enter the oxide, cross it and react at the silicon. In the linear-parabolic model these three steps carry the same steady flux F per area. Let C* be the oxidant concentration in oxide at equilibrium with the gas, C₀ that just inside the outer surface, and Cᵢ that at the silicon interface. Then

F = h(C* − C₀),

F = D(C₀ − Cᵢ)/x,

F = kCᵢ.

Here h describes transfer from the gas, D is the diffusivity in oxide, and k describes the interface reaction. The steady state assumes that the oxidant profile adjusts quickly compared with the growth of the film. Solve each line for its concentration drop:

C* − C₀ = F/h, C₀ − Cᵢ = Fx/D, Cᵢ = F/k.

Adding them removes C₀ and Cᵢ:

C* = F(1/h + 1/k + x/D).

The three steps act as resistances in series. If N₁ oxidant molecules are needed per volume of oxide, dx/dt = F/N₁, so

N₁(1/h + 1/k + x/D) dx = C* dt.

Integrate from thickness x₀ at t = 0:

N₁[(1/h + 1/k)(x − x₀) + (x² − x₀²)/(2D)] = C*t.

Multiplying by 2D/N₁ and moving the x₀ terms to the right gives

x² + Ax = Bt + x₀² + Ax₀,

with

A = 2D(1/k + 1/h), B = 2DC*/N₁.

When x is much smaller than A and x₀ is negligible, the quadratic term drops out and x ≈ (B/A)t. The linear rate constant is therefore

B/A = C*/[N₁(1/k + 1/h)].

If gas transfer is fast, 1/h is negligible and B/A = kC*/N₁. At fixed temperature and pressure, with the same oxide on each wafer, orientation enters through k. The parabolic constant B does not contain k. This is why the linear constant is the right quantity to compare with your bond count.

**Putting numbers on the disagreement**

Consider steam oxidation at 900 °C. I use rough typical values, rounded for the example: B = 1.7×10⁵ nm²/h for all wafers, and B/A = 150, 200 and 250 nm/h for (100), (110) and (111). These represent measurements; nothing here derives them from atomic structure. The (110) value is the least settled of the three: a (110)/(100) factor near 1.45, rather than 1.33, is also in common use.

The ratio for (111) to (100) is 250/150 = 1.67, against 0.58 from the count. Even if each rate were wrong by 20 percent in the unfavourable direction, the ratio would be 1.11. The order would still be opposite to the prediction.

The rate per ideal broken bond follows from R = (B/A)N_ox/σ. An oxide density of 2.2 g/cm³ corresponds to N_ox = 22.05 nm⁻³. Thus

R(100) = 150 × 22.05/(13.56 × 3600) = 0.068 s⁻¹,

R(111) = 250 × 22.05/(7.83 × 3600) = 0.196 s⁻¹.

The factor 3600 converts hours to seconds. To keep your count, you must let each (111) bond work faster by

R(111)/R(100) = 1.67/0.577 ≈ 2.9.

That factor is larger than the rate difference you wanted to explain. It first has to cancel the disadvantage of (111) in the count, then supply the observed advantage. These R values are bookkeeping quantities, not measured frequencies of events at real broken bonds.

**Can the other (111) cut rescue the argument?**

At first sight it can. The three-bond cut gives

σ(111, three-bond)/σ(100) = (12/√3)/4 = √3 ≈ 1.73,

which is close to 1.67. But a cut chosen because it matches one ratio has to be tested on another surface, and (110) provides that test. All its atomic gaps are equivalent, as are those of (100), so neither count can be adjusted by moving the cut. The prediction is

σ(110)/σ(100) = 2√2/4 ≈ 0.71,

whereas the input rates give 200/150 = 1.33. Here the error margin deserves care. With opposing 20 percent errors the ratio could fall to 0.89, so these rough inputs alone would not secure the order of (110) and (100). They would still disagree with 0.71.

Nor does averaging over cut positions help. There are 4/a³ bonds in each of the four directions. A plane crosses those whose centres lie within a layer of thickness (a/4)|sᵢ·n|, so the density averaged uniformly over height is

σ̄(n) = Σᵢ (4/a³)(a/4)|sᵢ·n| = (1/a²) Σᵢ|sᵢ·n|.

For (111), one term is √3 and three are 1/√3. Their sum is 2√3 ≈ 3.46, still below 4 for (100).

In fact no orientation exceeds (100) in this average. By cubic symmetry we may take n₁ ≥ n₂ ≥ n₃ ≥ 0. The sum becomes

a²σ̄ = 3n₁ + n₂ + n₃ + |n₂ + n₃ − n₁|.

If n₁ ≥ n₂ + n₃, this is 4n₁, which is at most 4 because n is a unit vector. Otherwise it is 2(n₁ + n₂ + n₃), which is at most 2√3. The maximum is therefore 4, at (100). This is a geometrical average, not a time average over a reacting surface, but it shows that (100) does not owe its high count to a lucky choice of plane.

**Can an activation energy supply the missing factor?**

Yes, numerically. Suppose the two surfaces had equal prefactors per broken bond and differed only in bond density and reaction barrier. The needed difference would be

ΔE = k_BT ln 2.89 = 0.1011 eV × 1.06 ≈ 0.107 eV.

The activation energy of the linear constant is roughly 2 eV, so a shift of about 5 percent of that energy would cancel the whole difference in bond density and supply the observed advantage as well. Cancelling the count alone takes k_BT ln √3 ≈ 0.056 eV, about 3 percent. This is a general weakness of counting sites: their number enters the rate linearly, while the barrier enters exponentially.

Finding the required ΔE does not show that it exists. A prefactor per broken bond larger by 2.9 would do the same at 900 °C. The two possibilities differ when temperature changes. With the barrier difference fixed at 0.107 eV, the predicted (111)/(100) rate ratio would be 1.84 at 800 °C and 1.53 at 1000 °C. With a prefactor difference alone it would remain 1.67. Commonly used rate parameters assign both orientations the same activation energy, which favours the second description, though a prefactor is still not a mechanism.

**What is wrong with the physical picture?**

The reacting silicon is not a bare surface in vacuum. It lies under oxide, and most bonds that the ideal cut would leave open are joined to oxygen. A rough density of residual dangling bonds after oxidation is 0.01 nm⁻², or 10¹² cm⁻². Compared with the ideal (100) count this is

0.01/13.56 ≈ 7×10⁻⁴.

On (111) the residual density is typically several times larger, but still below 1 percent of the ideal count. The residual density is measured after growth and need not equal the density during growth at 900 °C. It also does not prove that dangling bonds play no part in the reaction. It does show that the ideal cut is a poor inventory of open sites at a finished interface.

To turn more silicon into SiO₂, oxygen has to be inserted into Si–Si bonds that are still intact. It is therefore instructive to count the intact bonds held by the first layer of silicon atoms:

- On (100), each of the 2/a² surface atoms has two bonds to the layer below, giving 4/a².
- On (110), each of the 2√2/a² atoms has one bond downward and two in the plane. Each in-plane bond is shared by two surface atoms, so there are 1 + 2/2 = 2 intact bonds per atom, giving 4√2/a².
- On one-bond (111), each of the 4/(√3a²) atoms has three bonds downward, giving 12/(√3a²) = 4√3/a².

The ratios are 1 : 1.41 : 1.73, compared with input rates of 1 : 1.33 : 1.67. That is much better than the broken-bond count, and it points to a more sensible reactant. I would not call it an explanation yet. It assumes an abrupt interface, equal reactivity of differently oriented bonds, and a steady supply of the same first layer as oxidation proceeds. It also depends on the cut: after the three-bond (111) cut, each surface atom keeps one intact bond, and the density falls to 4/(√3a²), below that of (100).

Other idealizations change the broken-bond count as well. On a clean (100) surface, neighbouring atoms can pair, using one broken bond from each atom. The density drops from 4/a² to 2/a². Set against the ideal one-bond (111), this gives a (111)/(100) ratio of 2.31/2 ≈ 1.15, still well below 1.67. The comparison is also uneven, because a clean (111) surface rearranges too. Its stable 7×7 form keeps 19 broken bonds where the ideal cut has 49, or about 0.90/a², which puts (111) below (100) again. Both rearrangements belong to clean surfaces, not to silicon under oxide.

There is also evidence that a single fixed count is not the whole story. For thin oxides grown in dry oxygen, (110) is reported to oxidize faster than (111), while for thicker films (111) becomes the faster. If both wafers share the same B and the same initial oxide, a site density that does not change with thickness, multiplied by fixed rates per site, cannot reverse the order. A reversal therefore needs something more: interface rates that change with thickness, a diffusion step that depends on orientation, or different early offsets. Strain, access of the oxidant to a bond, and the motion of atomic steps are plausible contributors. The calculation here does not separate them.

**How the difference appears in film thickness**

A larger linear constant does not make the film thicker by the same ratio at all times. For x₀ = 0, the positive root of the growth law is

x = (A/2)[√(1 + 4Bt/A²) − 1].

The inputs give A = 1133 nm for (100) and 680 nm for (111). After 1 h,

x(100) = 566.7 × (√1.529 − 1) ≈ 134 nm,

x(111) = 340 × (√2.471 − 1) ≈ 194 nm.

The ratio is 1.45, already below 1.67, because diffusion through the oxide has begun to limit both films. If (111) instead followed the bond count, its linear constant would be 150 × 0.577 = 86.6 nm/h and its film would be only 83 nm thick after 1 h. The disagreement would be plain in an ordinary thickness measurement.

At 0.1 h the films are 14.8 and 24.1 nm thick, with a ratio of 1.63. At 100 h they are 3595 and 3797 nm thick, and the ratio is 1.06. The long-time limit follows by writing the root as

x = √(Bt + A²/4) − A/2.

For large t the square roots of the two wafers approach each other, because Bt dominates and B is common. The thickness ratio tends to 1. The difference does not tend to zero, however; it tends to

[A(100) − A(111)]/2 = (1133 − 680)/2 ≈ 227 nm.

At 100 h it has reached about 202 nm. So a weak orientation dependence of a thick film, expressed as a ratio, is no evidence that the interface reactions are equally fast.

**How far can the example be trusted?**

The chosen rates are of typical size for steam oxidation near atmospheric pressure, and the linear-parabolic law is a reasonable description there. Gas transfer is not the source of the orientation effect. For a rough water concentration C* = 0.03 nm⁻³ in the oxide, a steam pressure of 640 Torr and a gas transfer coefficient of 2 cm/s, k/h is about 3×10⁻⁵ for (111). Neglecting 1/h beside 1/k is safe for these values. An initial oxide of 2 nm adds 1.6 nm to the (100) film after 1 h, about 1 percent of its thickness.

Thermal expansion lowers all bond densities by about 0.7 percent and leaves their ratios unchanged. A temperature error could imitate the missing factor of 2.9, but with a 2 eV activation energy the two wafers would have to differ by 60 to 66 K, depending on which of them sits at 900 °C. That is far beyond the mismatch expected between wafers side by side in a controlled furnace.

Stress is less easily dismissed. A rough stress of 0.3 GPa acting on an activation volume of 0.02 nm³ contributes 0.037 eV, enough to change a rate by a factor of 1.45 at 900 °C. Only the difference in stress energy between orientations would affect their ratio, so this is a scale for the effect and not a prediction. It is smaller than the required 2.9, but too large to ignore in a detailed theory.

Real devices also break the assumption of one flat interface with a constant k. Trenches and fins expose several orientations, and their corners concentrate stress. Thin gate oxides are often grown in dry oxygen, where early growth is faster than this law predicts; fits to thicker dry films commonly need an initial offset of roughly 20 nm. For such a film the offset can be as large as the thickness itself, so the steam example should not be used to design it.

So keep your bond count as geometry, but do not use it as a rate law. The rate also needs the identity of the reacting bonds and the rate at which each reacts, and for silicon those factors are large enough to reverse the order given by the broken bonds.

Computed results

```
Silicon lattice constant: 0.5431 nm
(100) broken bonds: 4.000 per a^2 = 13.56 nm^-2; per surface atom: 2
(110) broken bonds: 2.828 per a^2 = 9.59 nm^-2; per surface atom: 1
(111 one-bond) broken bonds: 2.309 per a^2 = 7.83 nm^-2; per surface atom: 1
(111 three-bond) broken bonds: 6.928 per a^2 = 23.49 nm^-2; per surface atom: 3
(100) height-averaged broken bonds: 4.000 per a^2
(110) height-averaged broken bonds: 2.828 per a^2
(111) height-averaged broken bonds: 3.464 per a^2
(100) intact first-layer bonds: 4.000 per a^2; ratio to (100): 1.000
(110) intact first-layer bonds: 5.657 per a^2; ratio to (100): 1.414
(111) intact first-layer bonds: 6.928 per a^2; ratio to (100): 1.732
Paired-atom (100) broken bonds: 2.000 per a^2
Three-bond (111)/(100) count ratio: 1.732
Temperature: 1173.15 K; thermal energy: 0.1011 eV
Rough input B: 1.70e+05 nm^2/h
(100) rough input B/A: 150 nm/h; A: 1133 nm
(100) ratios to (100): count 1.000, input rate 1.00
(100) Si oxidized per ideal bond: 0.0678 s^-1
(110) rough input B/A: 200 nm/h; A: 850 nm
(110) ratios to (100): count 0.707, input rate 1.33
(110) Si oxidized per ideal bond: 0.1278 s^-1
(111) rough input B/A: 250 nm/h; A: 680 nm
(111) ratios to (100): count 0.577, input rate 1.67
(111) Si oxidized per ideal bond: 0.1956 s^-1
Oxide density: 2.2 g/cm3; SiO2 units: 22.05 nm^-3
Missing per-bond factor (111)/(100): 2.89
Equivalent barrier difference: 0.107 eV; rough activation energy: 2.0 eV
Barrier-only rate ratio at 800 C: 1.84; at 1000 C: 1.53
Count-predicted (111) B/A: 86.6 nm/h
Count-predicted (111) oxide at 1 h: 83.1 nm
At 0.1 h: (100) 14.8 nm, (111) 24.1 nm, ratio 1.631
At 1 h: (100) 134.1 nm, (111) 194.4 nm, ratio 1.449
At 10 h: (100) 855.0 nm, (111) 1007.4 nm, ratio 1.178
At 100 h: (100) 3595.2 nm, (111) 3797.1 nm, ratio 1.056
Rough steam pressure: 640 Torr; gas transfer: 2.0 cm/s
Rough water density in oxide C*: 0.03 nm^-3
Gas-side correction k/h for (111): 2.9e-05
Initial oxide: 2.0 nm; added (100) oxide at 1 h: 1.62 nm
Thermal change of every bond density: -0.70 percent
Rough stress: 0.3 GPa; activation volume: 0.02 nm^3
Stress energy: 0.037 eV; rate factor: 1.45
Lowest input ratios for 20 percent errors: (110) 0.89, (111) 1.11
Wafer temperature difference to mimic factor: 66.4 K
Rough interface dangling bonds: 0.01 nm^-2; fraction of ideal (100): 7.4e-04
```
